# Alloy Scattering Strength and Band Offset: Bonding, Relaxation and Screening

## Definitions and conventions

Consider a zincblende alloy in which the cation sites are occupied at random by A, with probability \(1-x\), or by B, with probability \(x\). The anion C is common. The carriers occupy a nondegenerate, s-like conduction minimum at Γ.

Rydberg units are used: \(\hbar=1\), \(\hbar^2/2m_e=1\), \(e^2=2\). Energies are in Ry and lengths in bohr. Near the minimum \(E=k^2/m\), with \(m\) in units of the electron mass. There are \(N\) primitive cells of volume \(\Omega\).

The reference crystal, called the host, is the virtual crystal: every cation has the average properties of A and B. Replacing A by B on site \(j\) changes the potential felt by a carrier by \(w_j\), and the **scattering strength** \(\Delta U\) is defined by

\[
\langle \mathbf k'|w_j|\mathbf k\rangle=\frac{\Delta U}{N}\,e^{-i\mathbf q\cdot\mathbf R_j},\qquad \mathbf q=\mathbf k'-\mathbf k\neq0,\quad q\to0 .
\]

Here \(w_j\) includes the response of the valence charge and of the lattice, but not yet that of free carriers. The **band offset** is

\[
\Delta E_{\rm off}=E_c({\rm BC})-E_c({\rm AC}),
\]

with each compound at its own free volume and both edges on a common energy zero, which the model below supplies.

Two numbers describe the difference between the constituents. The first, \(\delta\), is the cation level of B minus that of A, both taken at the host's cation charge. The second, \(\theta\), is the difference of the cell volumes divided by \(\Omega\).

The claim to be examined is \(\Delta U=\Delta E_{\rm off}\). It would imply that an alloy of two compounds with aligned band edges has no alloy scattering.

## A counter-example: zero offset, finite scattering

**The host.** Each atom carries one s and three p orbitals, coupled to nearest neighbours. The chosen levels are \(-0.20\) (s) and \(0.27\) (p) on the cation, and \(-0.60\) and \(0.08\) on the anion. The hopping integrals are \(V=V_{ss\sigma}=-0.12\), \(V_{sp\sigma}=0.16\), \(V_{pp\sigma}=0.21\) and \(V_{pp\pi}=-0.05\), all in Ry. They are round model parameters and represent no particular material.

At Γ the four bond directions sum to zero, so s and p orbitals decouple. The s orbitals give

\[
H_s=\begin{pmatrix}\varepsilon_c&4V\\4V&\varepsilon_a\end{pmatrix},\qquad
E_c=\frac{\varepsilon_c+\varepsilon_a}{2}+R,\qquad R=\sqrt{h^2+(4V)^2},
\]

with \(h=(\varepsilon_c-\varepsilon_a)/2=0.20\). Hence \(R=\sqrt{0.20^2+0.48^2}=0.52\) and \(E_c=-0.40+0.52=0.12\) Ry. The upper root is the antibonding one.

**Bonding.** A bare shift of the cation level moves the edge by

\[
\frac{\partial E_c}{\partial\varepsilon_c}=\frac12+\frac{h}{2R}=w_c=0.692,
\]

which is the weight of the state on the cation. The anion weight is \(w_a=1-w_c=0.308\). To first order, the atomic level difference therefore enters at reduced strength, because the carrier is shared between the two ends of the bond.

**Valence screening.** Let an atom's level rise by \(U\) for each electron it gains, with \(U=0.10\) Ry; the Coulomb interaction between charges on different atoms is left out. If each cation gains \(q_e\) electrons, each anion loses \(q_e\). The cation level then shifts by \(\delta+Uq_e\) and the anion level by \(-Uq_e\), so their difference changes by \(D=\delta+2Uq_e\).

To first order the charge responds as \(q_e=-\chi D\). Perturbation theory gives

\[
\chi=\frac{4}{N}\sum_{\mathbf k}\sum_{c,v}\frac{|\langle c\mathbf k|P_c|v\mathbf k\rangle|^2}{E_{c\mathbf k}-E_{v\mathbf k}},
\]

where \(P_c\) projects on the cation, \(v\) runs over filled and \(c\) over empty bands. One factor 2 is for spin, the other for the two first-order terms in \(\langle v|P_c|v\rangle\); mixing among filled states leaves the total charge unchanged. In the model \(\chi=4.62\) Ry⁻¹. Solving for the charge,

\[
q_e=-\chi(\delta+2Uq_e)\quad\Rightarrow\quad q_e=-\frac{\chi\delta}{1+2U\chi}.
\]

The edge moves by \(w_c(\delta+Uq_e)-w_aUq_e=w_c\delta+(w_c-w_a)Uq_e\), so its slope is

\[
S_{\rm chem}=w_c-(w_c-w_a)\frac{U\chi}{1+2U\chi}
=0.692-0.385\times\frac{0.462}{1.924}=0.600 .
\]

**Size.** The hopping integrals vary as \(d^{-2}\) with bond length, hence as \(\Omega^{-2/3}\). At fixed levels,

\[
\frac{dR}{d\theta}=\frac{1}{2R}\frac{d(4V)^2}{d\theta}=-\frac23\frac{(4V)^2}{R}=-0.295\ \text{Ry}.
\]

Expansion also moves charge: at fixed levels the cation gains \(\beta\theta\) electrons, with \(\beta=-0.376\) on the \(6\times6\times6\) wave-vector mesh used, the last digit depending on the mesh. With screening, \(q_e=\beta\theta-2U\chi q_e\), or \(q_e=\beta\theta/(1+2U\chi)\). Therefore

\[
S_{\rm size}=-\frac23\frac{(4V)^2}{R}+\frac{(w_c-w_a)U\beta}{1+2U\chi}
=-0.295-0.008=-0.303\ \text{Ry}.
\]

**The offset.** Take \(x=\tfrac12\) and lattice constants of 10.4 bohr for AC, 10.8 for BC and 10.6 for the host, so that \(\theta=0.113\). The level difference that makes the full offset vanish, with charges computed self-consistently in both compounds, is \(\delta=0.0572\) Ry. The two first-order parts are

\[
S_{\rm chem}\delta=0.0343\ \text{Ry},\qquad S_{\rm size}\theta=-0.0343\ \text{Ry}.
\]

They cancel. The higher level of B raises the edge, and its larger cell lowers it by weakening the antibonding interaction.

**Relaxation.** A carrier is scattered by spatial variations, so the size part must be found for a wave of composition with \(q\neq0\). Let the local composition ask for a volume strain \(\theta^0_{\mathbf q}\), while the lattice adopts \(\theta_{\mathbf q}\). In an isotropic medium an isotropic misfit drives only longitudinal displacements, and the only strain component is then \(e_{xx}=\theta_{\mathbf q}\), with \(x\) along \(\mathbf q\).

This strain is not a pure expansion. Its traceless part has diagonal elements \(\tfrac23\theta_{\mathbf q}\), \(-\tfrac13\theta_{\mathbf q}\), \(-\tfrac13\theta_{\mathbf q}\), whose squares sum to \(\tfrac23\theta_{\mathbf q}^2\). With bulk modulus \(K\) and shear modulus \(G\), the elastic energy density for a real amplitude is, up to a common factor from averaging over the wave,

\[
u=\frac K2(\theta_{\mathbf q}-\theta^0_{\mathbf q})^2+\frac{2G}{3}\theta_{\mathbf q}^2 .
\]

Setting \(\partial u/\partial\theta_{\mathbf q}=K(\theta_{\mathbf q}-\theta^0_{\mathbf q})+\tfrac43G\theta_{\mathbf q}\) to zero gives

\[
\theta_{\mathbf q}=\lambda\theta^0_{\mathbf q},\qquad \lambda=\frac{K}{K+\frac43G}.
\]

For \(G/K=0.6\), \(\lambda=1/1.8=0.556\). A free crystal made entirely of one compound has no such constraint and takes up the full misfit.

**The result.** The scattering strength is

\[
\Delta U=S_{\rm chem}\delta+\lambda S_{\rm size}\theta
=0.03431-0.01905=0.01526\ \text{Ry}=0.21\ \text{eV}.
\]

The offset is zero and the scattering strength is not. The two parts that cancel between the end compounds do not cancel inside the alloy, because the surrounding lattice reduces the size part and leaves the chemical part unchanged.

## The correct statement

Assume that

1. the sites are occupied independently;
2. the edge is nondegenerate and s-like, and the carrier wave vectors are small;
3. the differences between A and B are treated to first order about the virtual crystal;
4. the lattice is elastically isotropic, with the same moduli throughout, and is mechanically relaxed;
5. the potential caused by a substitution is short-ranged, apart from the elastic strain.

Then

\[
\boxed{\;\Delta U=S_{\rm chem}\delta+\lambda S_{\rm size}\theta,\qquad
\Delta E_{\rm off}=S_{\rm chem}\delta+S_{\rm size}\theta\;}
\]

and, before free-carrier screening, the scattering rate at wave number \(k\) is

\[
\frac1\tau=2\pi x(1-x)\,\Omega\,(\Delta U)^2\rho,\qquad \rho=\frac{mk}{4\pi^2}.
\]

Subtracting the two boxed relations gives

\[
\Delta U-\Delta E_{\rm off}=-(1-\lambda)S_{\rm size}\theta .
\]

The offset is thus the right strength, to this order, when the constituents are matched in size. Bonding and valence screening are contained in both quantities through the slopes; they separate both from the atomic level difference \(\delta\). What separates \(\Delta U\) from the offset at this stage is lattice relaxation.

## Proof

**The rate.** Let \(c_j=1\) if site \(j\) holds B and 0 otherwise. The deviation from the virtual crystal is \(\sum_j(c_j-x)w_j\), with matrix element

\[
M_{\mathbf k'\mathbf k}=\frac{\Delta U}{N}\sum_j(c_j-x)e^{-i\mathbf q\cdot\mathbf R_j}.
\]

In the average of \(|M|^2\), terms with different sites vanish because the occupations are independent and \(\langle c_j-x\rangle=0\). Each of the \(N\) remaining terms is \(\langle(c_j-x)^2\rangle=x(1-x)^2+(1-x)x^2=x(1-x)\). Thus

\[
\langle|M|^2\rangle=\frac{x(1-x)(\Delta U)^2}{N}.
\]

The golden rule reads \(1/\tau=2\pi\sum_{\mathbf k'}\langle|M|^2\rangle\,\delta(E_{\mathbf k'}-E_{\mathbf k})\). The sum over final states of one spin gives \(N\Omega\rho\), where

\[
\rho=\int\!\frac{d^3k'}{(2\pi)^3}\,\delta\!\left(E-\frac{k'^2}{m}\right)=\frac{4\pi k^2}{8\pi^3}\,\frac{m}{2k}=\frac{mk}{4\pi^2}.
\]

The factor \(m/2k\) is \(1/|dE/dk|\). This proves the rate formula. Since \(M\) does not depend on the scattering angle in the long-wave limit, the same rate relaxes the momentum.

**The chemical part.** Hold the atoms in place and substitute one cation. The resulting potential is short-ranged by assumption 5, so its matrix element for \(q\to0\) equals the diagonal element at Γ. Call this \(M_{\rm chem}/N\). Now shift all \(N\) cation levels by \(\delta\). In linear response the potentials, including the induced charges, add, and each site contributes the same diagonal element. The edge moves by \(N\times M_{\rm chem}/N=M_{\rm chem}\). By definition this movement is \(S_{\rm chem}\delta\), hence \(M_{\rm chem}=S_{\rm chem}\delta\).

This identity was tested by shifting a single cation level in a 27-cell crystal with self-consistent charges. The edge shift times 27, per unit level shift, is 0.5998; the slope of the uniform crystal on the equivalent wave-vector mesh is 0.5997.

**The size part.** Substitutions produce a misfit with Fourier components \(\theta^0_{\mathbf q}\), and the lattice responds with \(\lambda\theta^0_{\mathbf q}\), as derived above. For long waves the carrier sees a local band edge. A nondegenerate s-like edge is unchanged by pure shear to first order, since cubic symmetry allows a linear coupling only to the trace of the strain. A relative displacement of the two sublattices is a vector and cannot shift a scalar edge linearly either. The edge therefore follows the volume strain alone, which contributes \(\lambda S_{\rm size}\theta\) to \(\Delta U\).

**The offset.** Going from AC to BC changes all levels by \(\delta\) and, in free crystals, the volume by the full \(\theta\). The first-order change is \(S_{\rm chem}\delta+S_{\rm size}\theta\). This completes the proof.

At \(x=\tfrac12\) the error of the first-order offset is only of third order in the differences. The levels of A and B lie at \(\mp\delta/2\) about the host, so even powers cancel in the difference. The two volumes are symmetric about the host up to a second-order amount, which enters the difference only when multiplied by a further first-order factor.

## Where the missing volume goes

A single B atom in a large free crystal enlarges it by the full misfit volume \(\theta\Omega\). Of this, the part \(\lambda\theta\Omega\) is localized at the impurity. The rest, \((1-\lambda)\theta\Omega\), is spread through the whole crystal, because the free surface relaxes. For a single atom this part is generally uneven, since it depends on where the atom lies relative to the surface. For many B atoms distributed with uniform average density, the contributions add up, on average, to an even dilation. An even dilation shifts the band edge everywhere by the same amount and scatters nothing, yet it counts in the offset.

A finite-element calculation for a misfitting core at the centre of a free elastic ball tests this division of the volume. The dilation of the core above that of its surroundings is 0.5556 of the misfit, and the total expansion equals the misfit volume.

The limits follow from \(\lambda\). If \(G\to0\), then \(\lambda\to1\): a medium without shear stiffness lets each region take its own volume, and the offset rule is recovered. If \(G\gg K\), then \(\lambda\to0\) and the size part disappears from the scattering.

Clamping the crystal does not rescue the offset rule. If both compounds are held at the host volume, their edges differ by \(S_{\rm chem}\delta\), which is 0.0343 Ry in the counter-example. The free crystals give zero, and the scattering strength, 0.0153 Ry, lies between the two.

## Screening by free carriers

Carriers in the channel rearrange in response to the alloy potential and weaken it. In the random-phase approximation the matrix element is divided by

\[
\epsilon(q)=1+\frac{q_s^2}{q^2}L(y),\qquad y=\frac{q}{2k_F},\qquad
q_s^2=\frac{4\pi e^2}{\kappa}\,2\rho=\frac{4mk_F}{\pi\kappa},
\]

where \(\kappa\) is the background dielectric constant, \(\rho\) is taken at the Fermi level, and \(e^2=2\) was used in the last step.

The function \(L\) follows from the static density response at zero temperature. Its magnitude per unit potential is

\[
4\!\int_{k<k_F}\!\frac{d^3k}{(2\pi)^3}\,\frac{m}{q^2+2\mathbf k\cdot\mathbf q}
=\frac{m}{2\pi^2q}\int_0^{k_F}\!k\ln\left|\frac{2k+q}{2k-q}\right|dk ,
\]

understood as a principal value. The factor 4 comes from spin and from the two equal terms of the response. Dividing by \(2\rho=mk_F/2\pi^2\) and setting \(k=k_Ft\),

\[
L(y)=\frac1{2y}\int_0^1t\ln\left|\frac{t+y}{t-y}\right|dt
=\frac12+\frac{1-y^2}{4y}\ln\left|\frac{1+y}{1-y}\right| .
\]

The integral was done by parts, with \((t^2-y^2)/2\) as the antiderivative of \(t\).

For scattering through an angle \(\vartheta\) at the Fermi surface, set \(z=(1-\cos\vartheta)/2\). Then \(q^2=4k_F^2z\) and \(y=\sqrt z\). Momentum relaxation weights each event by \(1-\cos\vartheta=2z\), and the average over directions is \(\int_0^1dz\). The rate is therefore multiplied by

\[
F=\int_0^1\frac{2z\,dz}{[1+bL(\sqrt z)/z]^2},\qquad b=\frac{q_s^2}{4k_F^2}=\frac{m}{\pi\kappa k_F}.
\]

In the Thomas–Fermi approximation \(L=1\), and the integrand is \(2z^3/(z+b)^2\). Polynomial division gives

\[
\frac{z^3}{(z+b)^2}=z-2b+\frac{3b^2}{z+b}-\frac{b^3}{(z+b)^2},
\]

and integration from 0 to 1, followed by multiplication by 2, yields

\[
F_{\rm TF}=1-4b+6b^2\ln\!\left(1+\frac1b\right)-\frac{2b^2}{1+b}.
\]

It tends to 1 as \(b\to0\), where screening is negligible.

For \(k_F=0.020\) bohr⁻¹, a density of \(1.8\times10^{18}\) cm⁻³, with \(\kappa=12\) and the model's mass \(m=0.1574\), one finds \(b=0.1574/(\pi\times12\times0.020)=0.209\). Then \(F_{\rm TF}=0.55\), while the Lindhard function gives \(F=0.63\). The Thomas–Fermi form overestimates the screening because \(L\) falls from 1 at small \(q\) to \(\tfrac12\) at \(q=2k_F\), and the weight \(2z\) favours large \(q\).

This reduction depends on the carrier density. No fixed property of the end compounds can contain it.

## Rates in two alloys

The rates and mobilities in this section are for zero temperature and a parabolic band, and use the strength at \(q\to0\); the nonparabolicity of the model band at \(k_F\) changes them by several per cent. The Fermi energy is 0.0025 Ry, which corresponds to about 400 K, so at room temperature the carriers are only partly degenerate and the values differ.

At the Fermi level \(\rho=7.98\times10^{-5}\) Ry⁻¹ bohr⁻³, and \(\Omega=297.75\) bohr³. For the counter-example, without carrier screening,

\[
\frac1\tau=2\pi\times0.25\times297.75\times(0.01526)^2\times7.98\times10^{-5}
=8.7\times10^{-6}\ \text{Ry}.
\]

With \(F=0.63\) this becomes \(5.5\times10^{-6}\) Ry, or \(1.1\times10^{11}\) s⁻¹. The corresponding mobility \(e\tau/(m\,m_e)\), limited by alloy scattering alone, is about \(9.8\times10^4\) cm² V⁻¹ s⁻¹. The offset rule predicts no limit at all.

Now keep the host and the sizes but take \(\delta=-0.050\) Ry. Both parts then lower the edge:

\[
\Delta E_{\rm off}=-0.0643\ \text{Ry},\qquad
\Delta U=-0.0300-0.0191=-0.0490\ \text{Ry},
\]

where the last digit follows from the unrounded terms. In electronvolts these are \(-0.87\) and \(-0.67\). The offset now overestimates the strength, and since the rate contains its square, the unscreened rate is too large by the factor \((0.0643/0.0490)^2=1.72\). Leaving out carrier screening as well raises the factor to \(1.72/0.634=2.7\). The alloy-limited mobility is about 3500 cm² V⁻¹ s⁻¹ by the offset rule, 6000 with relaxation, and 9500 with relaxation and carrier screening.

The offset rule can thus err in either direction. If the chemical and size parts have the same sign, it overestimates the magnitude of the strength. If they have opposite signs, comparing \((S_{\rm chem}\delta+\lambda S_{\rm size}\theta)^2\) with \((S_{\rm chem}\delta+S_{\rm size}\theta)^2\) shows that it underestimates the magnitude when \(|S_{\rm size}\theta|<2|S_{\rm chem}\delta|/(1+\lambda)\), as in the counter-example, and overestimates it when the size part is larger than that.

## Beyond first order, and other limits

A strong level shift scatters the carrier repeatedly at the same site. For an unscreened shift \(\delta\) of one cation, the successive terms form a geometric series,

\[
t=w_c(\delta+\delta g\delta+\dots)=\frac{w_c\delta}{1-g\delta},\qquad
g=\frac1N{\sum_{n\mathbf k}}'\frac{|c_{n\mathbf k}|^2}{E_c-E_{n\mathbf k}},
\]

where \(c_{n\mathbf k}\) is the amplitude on the cation s orbital and the prime omits the edge state itself. The p orbitals of the site do not mix in, by tetrahedral symmetry. In the model \(g=-1.54\) Ry⁻¹. The negative sign means that states above the edge outweigh those below it, so a repulsive shift is weakened and an attractive one strengthened.

For a shift of 0.2 Ry in the 27-cell crystal, first order gives 0.138 Ry for the edge shift times 27. Diagonalization gives 0.106 Ry. The formula gives the same when \(g\) is summed over the states of that crystal and \(E_c\) in its denominators is replaced by the shifted level, which is then found by iteration.

At \(x=\tfrac12\) the deviations are \(\pm\delta/2\), and the difference of the two single-site strengths is

\[
w_c\left[\frac{\delta/2}{1-g\delta/2}+\frac{\delta/2}{1+g\delta/2}\right]=\frac{w_c\delta}{1-(g\delta/2)^2}.
\]

The relative correction is about 0.002 in both alloys. This supports first order for the level shift; it does not test higher orders in size or in screening. For a few B atoms in AC the correction is linear instead. With the host's \(g\) and \(\delta=0.0572\) Ry, the strength of an unscreened level shift is multiplied by about \(1/(1+0.088)=0.92\). Valence screening reduces the shift at the site, and the correction is then smaller.

The other assumptions mark where the result must be replaced:

- Correlated occupation changes the factor \(x(1-x)\), since terms with different sites no longer vanish.
- Scattering between valleys involves a large \(\mathbf q\), for which a uniform slope of the edge does not give the matrix element.
- At degenerate edges, shear strain also couples to first order.
- Elastic anisotropy, present in real zincblende compounds, makes \(\lambda\) depend on the direction of \(\mathbf q\); along [100], for example, \(\lambda=K/C_{11}\). The matrix element then depends on direction, most strongly when the chemical and size parts partly cancel.

The model also omits spin–orbit coupling, piezoelectric fields and long-range ionic electrostatics, and the carrier screening omits exchange and correlation. Its valence screening is on-site only. With the Coulomb interaction between atoms, a long composition wave induces a valence charge proportional to \(q^2\), which the \(1/q^2\) interaction turns into a finite potential at \(q\to0\). This is the interface dipole of a heterojunction. It can be comparable in size to \(S_{\rm chem}\delta\) itself, and a uniform shift of levels in a periodic crystal does not reveal it. For a real alloy the slopes and the offset must therefore be referred to the lineup of potentials across an interface, and the value \(S_{\rm chem}=0.600\) is not a realistic screened slope. The values above are therefore those of the stated model; the numerical output lists them in more detail.

## Computed values

```
host edge E_c = 0.1200 Ry, valence top = 0.0003 Ry
half s-level splitting h = 0.200 Ry, 4V = -0.480 Ry
next lowest conduction level on 8-mesh = 0.1686 Ry
cation weight w_c = 0.6923, anion weight w_a = 0.3077
mass m = 0.1574 m_e, cell volume = 297.75 bohr^3
site repulsion U = 0.10 Ry, chi = 4.6217 1/Ry
1 + 2 U chi = 1.9243, beta = -0.3759 electrons
S_chem: unscreened 0.6923, screened 0.5999
S_size: unscreened -0.2954 Ry, screened -0.3029 Ry
27-cell slope: one impurity 0.59975, primitive cell 0.59971
t-matrix test, shift 0.2 Ry: N*shift of edge = 0.10620 Ry
  same from formula 0.10620 Ry, first order 0.13846 Ry
local Green function at edge g = -1.54 1/Ry
G/K = 0.60, lambda = 0.5556, from elastic ball 0.5556
free expansion / misfit volume = 1.0000
volume difference theta = 0.11322
k_F = 0.020 1/bohr, kappa = 12.0, x = 0.50
carrier density = 1.823e+18 cm^-3
Fermi energy: parabola 0.00254 Ry, model band 0.00248 Ry
density of states per spin = 7.9750e-05 1/(Ry bohr^3)
b = 0.2088, F Thomas-Fermi = 0.5520, F Lindhard = 0.6341
case 1: delta = -0.05000 Ry, (g delta/2)^2 = 0.0015
  chemical part -0.03000 Ry, full size part -0.03429 Ry
  relaxed size part -0.01905 Ry
  band offset -0.06431 Ry = -0.8750 eV
  scattering strength dU -0.04905 Ry = -0.6673 eV
  rate from dU: no carrier screening 8.9736e-05 Ry
  rate from dU: screened 5.6901e-05 Ry = 1.1762e+12 1/s
  mobility: no screening 6023, screened 9499 cm^2/(V s)
  offset rule: rate 1.5428e-04 Ry, mobility 3504 cm^2/(V s)
  offset-rule rate / screened rate = 2.711
case 2: delta = 0.05720 Ry, (g delta/2)^2 = 0.0019
  chemical part 0.03431 Ry, full size part -0.03429 Ry
  relaxed size part -0.01905 Ry
  band offset 0.00000 Ry = 0.0000 eV
  scattering strength dU 0.01526 Ry = 0.2076 eV
  rate from dU: no carrier screening 8.6880e-06 Ry
  rate from dU: screened 5.5090e-06 Ry = 1.1387e+11 1/s
  mobility: no screening 62214, screened 98115 cm^2/(V s)
  offset rule: rate zero within the root tolerance
```
